# Reading a Heater's Temperature Oscillation from Its Third-Harmonic Voltage: a numerical check

```python
# Result under test: a line driven by I0*cos(w*t), with resistance
# R = R0*(1 + alpha*theta), has |V3| = alpha*|V1|*|Theta2|/2 to first order
# in alpha*Theta. V1, V3: voltage phasors at w and 3w. Theta2: phasor of the
# line-averaged temperature rise theta at 2w (zero-to-peak). Theta0: mean rise.
# Z(Omega): thermal impedance in K/W; x(t) = Re[X exp(i*Omega*t)].
import numpy as np
from scipy.constants import Boltzmann
from scipy.integrate import quad, solve_ivp
from scipy.special import kv

# Example inputs in SI units; material values are rough and typical.
half_width, length, metal_thickness = 5e-6, 1e-3, 500e-9
R0, alpha, I0, frequency = 10.0, 3e-3, 0.1, 2000.0
k_sic, heat_sic, wafer = 350.0, 2.2e6, 350e-6
contact, heat_metal = 1e-8, 2.5e6
anisotropy, source_resistance, distortion = 1.25, 1000.0, 1e-5
room_temperature = 300.0
omega = 2 * np.pi * frequency
power = I0**2 * R0 / 2


def gauss_panels(edges, order):
    x, w = np.polynomial.legendre.leggauss(order)
    half = np.diff(edges) / 2
    middle = (edges[1:] + edges[:-1]) / 2
    return ((middle[:, None] + half[:, None] * x).ravel(),
            (half[:, None] * w).ravel())


u_edges = np.concatenate(([0.0], np.geomspace(1e-3, np.pi, 16),
                          np.pi * np.arange(2, 201)))
U, WU = gauss_panels(u_edges, 10)


def impedance(Omega, kx=k_sic, kz=k_sic, depth=wafer, eta=0.0):
    """Width-averaged response; eta is a wavenumber along the line."""
    m = np.sqrt((kx * ((U / half_width)**2 + eta**2)
                 + 1j * Omega * heat_sic) / kz)
    decay = np.exp(-2 * m * depth)
    kernel = (np.sin(U) / U)**2 * (1 - decay) / (1 + decay) / m
    tail = np.sqrt(kz / kx) / (4 * u_edges[-1]**2)
    integral = np.sum(WU * kernel) / half_width + tail
    return (integral / (np.pi * length * kz)
            + contact / (2 * half_width * length))


def complex_quad(function):
    real = quad(lambda x: np.real(function(x)), 0, 1, epsabs=1e-10)[0]
    imag = quad(lambda x: np.imag(function(x)), 0, 1, epsabs=1e-10)[0]
    return real + 1j * imag


def image_impedance(Omega, kx, kz, depth):
    """Real-space sum over image line sources, averaged over the width."""
    scaled_depth = depth * np.sqrt(kx / kz)
    n = np.arange(-12, 13)
    signs = np.where(n % 2 == 0, 1.0, -1.0)

    def integrand(x):
        s = 2 * half_width * x
        if Omega == 0:
            green = -np.log(np.tanh(np.pi * s / (4 * scaled_depth)))
        else:
            q = np.sqrt(1j * Omega * heat_sic / kx)
            r = np.sqrt(s**2 + (2 * n * scaled_depth)**2)
            green = np.sum(signs * kv(0, q * r))
        return 2 * (1 - x) * green

    return (complex_quad(integrand) / (np.pi * length * np.sqrt(kx * kz))
            + contact / (2 * half_width * length))


def phasors(samples):
    """Harmonic phasors of one uniformly sampled period; entry 0 is the mean."""
    result = 2 * np.fft.rfft(samples) / len(samples)
    result[0] /= 2
    return result


# Mixing at large amplitude, with an arbitrary thermal phase.
phase = 2 * np.pi * np.arange(64) / 64
big_mean, big_wave = 40.0, 60.0 * np.exp(-0.7j)
theta = big_mean + np.real(big_wave * np.exp(2j * phase))
V = phasors(I0 * np.cos(phase) * R0 * (1 + alpha * theta))
assert abs(V[3] - I0 * R0 * alpha * big_wave / 2) < 1e-12
assert abs(V[1] - I0 * R0 * (1 + alpha * big_mean
                             + alpha * big_wave / 2)) < 1e-12

# A voltage source with series resistance reduces the third harmonic.
small_wave, series = 0.02 * np.exp(-0.4j), 50.0
R = R0 * (1 + alpha * np.real(small_wave * np.exp(2j * phase)))
V = phasors(np.cos(phase) * R / (R + series))
expected = alpha * V[1] * small_wave / 2 * series / (series + R0)
assert abs(V[3] / expected - 1) < 1e-3


# Time-domain self-heating: unit R0, thermal conductance, capacity and drive.
def time_domain_error(coefficient):
    def rate(t, y):
        return np.cos(t)**2 * (1 + coefficient * y) - y
    start = 8 * np.pi
    times = start + phase
    answer = solve_ivp(rate, (0, start + 2 * np.pi), [0.5], method="DOP853",
                       t_eval=times, rtol=1e-10, atol=1e-12, max_step=0.1)
    assert answer.success
    y = answer.y[0]
    T = phasors(y)
    volts = phasors(np.cos(times) * (1 + coefficient * y))
    assert abs(T[1]) < 1e-7 and abs(T[3]) < 1e-7
    assert abs(T[2] / (0.5 / (1 + 2j)) - 1) < 0.02
    return abs(volts[3]) / (coefficient * abs(volts[1] * T[2]) / 2) - 1


error_large = time_domain_error(0.02)
error_small = time_domain_error(0.01)
assert abs(error_large) < 0.02
assert 1.9 < error_large / error_small < 2.1

# Slab heat flow: Fourier integral against real-space images.
for Omega, kx, depth in ((2 * omega, k_sic, wafer),
                         (2 * omega, anisotropy * k_sic, 100e-6),
                         (0.0, anisotropy * k_sic, wafer)):
    fourier = impedance(Omega, kx=kx, depth=depth)
    images = image_impedance(Omega, kx, k_sic, depth)
    assert abs(fourier / images - 1) < 1e-5

# Heat escaping past the ends: real-space formula against Fourier integral.
q = np.sqrt(2j * omega * heat_sic / k_sic)
pair_average = complex_quad(
    lambda x: 2 * (1 - x) * np.exp(-q * 2 * half_width * x))
end_loss = pair_average / (np.pi * k_sic * length**2 * q)
v_edges = np.pi * np.arange(151)
v, wv = gauss_panels(v_edges, 8)
Z_long = impedance(2 * omega, depth=1.0)
gap = np.array([Z_long - impedance(2 * omega, depth=1.0, eta=2 * x / length)
                for x in v])
last_gap = Z_long - impedance(2 * omega, depth=1.0,
                              eta=2 * v_edges[-1] / length)
end_fourier = (2 / np.pi * np.sum(wv * (np.sin(v) / v)**2 * gap)
               + last_gap / (np.pi * v_edges[-1]))
assert abs(end_fourier / end_loss - 1) < 0.01

# Self-consistent device: all temperature harmonics and resistance feedback.
current = I0 * np.cos(phase)
Z = np.array([impedance(n * omega) for n in range(33)])
R = np.full(64, R0)
for _ in range(30):
    theta = np.fft.irfft(Z * np.fft.rfft(current**2 * R), 64)
    R_new = R0 * (1 + alpha * theta)
    change = np.max(abs(R_new - R))
    R = R_new
assert change < 1e-12
T, V = phasors(theta), phasors(current * R)
recovered = 2 * V[3] / (alpha * V[1])
error = recovered / T[2] - 1
predicted_error = (-alpha * T[0] - alpha * T[2] / 2
                   + alpha * power * Z[4] / 2)
assert abs(error - predicted_error) < 0.01 * abs(error)
assert abs(abs(V[3]) / (alpha * abs(V[1] * T[2]) / 2) - 1) < 2e-3

# Sizes of effects outside the base model.
Z_aniso = impedance(2 * omega, kx=anisotropy * k_sic)
aniso_change = abs(Z_aniso) / abs(Z[2]) - 1
end_change = abs(Z[2] - end_loss) / abs(Z[2]) - 1
metal_heat = heat_metal * 2 * half_width * metal_thickness * length
storage = 2 * omega * metal_heat * abs(Z[2])
source_change = source_resistance / (source_resistance + R0) - 1
noise = np.sqrt(4 * Boltzmann * room_temperature * R0)
area = 2 * half_width * metal_thickness
contact_Z = contact / (2 * half_width * length)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Line width", 2 * half_width * 1e6, "um")
show("Line length", length * 1e3, "mm")
show("Metal thickness", metal_thickness * 1e9, "nm")
show("Cold resistance R0", R0, "ohm")
show("Resistance coefficient alpha", alpha, "1/K")
show("Current amplitude I0", I0 * 1e3, "mA")
show("Drive frequency", frequency, "Hz")
show("SiC conductivity (rough)", k_sic, "W/(m K)")
show("SiC heat capacity (rough)", heat_sic / 1e6, "MJ/(m3 K)")
show("Wafer thickness", wafer * 1e6, "um")
show("Contact resistance-area (rough)", contact, "m2 K/W")
show("Implied metal resistivity", R0 * area / length * 1e8, "uohm cm")
show("Peak current density", I0 / area / 1e10, "MA/cm2")
show("Mean power P = 2w power amplitude", power * 1e3, "mW")
show("Thermal length 1/|q| at 2w", 1e6 / abs(q), "um")
show("Steady impedance Z(0)", Z[0].real, "K/W")
show("Impedance |Z(2w)|", abs(Z[2]), "K/W")
show("Contact part of Z", contact_Z, "K/W")
show("Phase of Theta2", np.degrees(np.angle(T[2])), "degree")
show("Mean temperature rise Theta0", T[0].real, "K")
show("Oscillation amplitude |Theta2|", abs(T[2]), "K", 5)
show("4w temperature amplitude |Theta4|", abs(T[4]) * 1e6, "uK")
show("Fundamental |V1|, peak", abs(V[1]), "V", 6)
show("Third harmonic |V3|, peak", abs(V[3]) * 1e6, "uV", 5)
show("Third harmonic |V3|, rms", abs(V[3]) / np.sqrt(2) * 1e6, "uV", 5)
show("Ratio |V3|/|V1|", abs(V[3] / V[1]) * 1e6, "ppm")
show("Amplitude recovered from voltages", abs(recovered), "K", 5)
show("Recovery error in amplitude",
     (abs(recovered / T[2]) - 1) * 100, "%", 3)
show("First-order predicted error, real part",
     predicted_error.real * 100, "%", 3)
show("Time-domain test error, alpha*P/G = 0.01", error_large * 100, "%", 3)
show("Time-domain test error, alpha*P/G = 0.005", error_small * 100, "%", 3)
show("Assumed in-plane/normal conductivity ratio", anisotropy, "(no unit)")
show("Anisotropy changes |Theta2| by", aniso_change * 100, "%", 3)
show("End loss changes |Theta2| by", end_change * 100, "%", 3)
show("Metal heat capacity (rough)", heat_metal / 1e6, "MJ/(m3 K)")
show("Power stored in metal / 2w power", storage * 100, "%", 3)
show("Assumed source resistance", source_resistance, "ohm")
show("Source resistance changes |V3| by", source_change * 100, "%", 3)
show("Assumed source third-harmonic distortion", distortion * 1e6, "ppm")
show("Distortion voltage / |V3|",
     distortion * abs(V[1] / V[3]) * 100, "%", 3)
show("Temperature for noise estimate", room_temperature, "K")
show("Johnson noise, rms in 1 Hz", noise * 1e9, "nV", 3)
print("verified")
```

Printed output:

```
Line width: 10 um
Line length: 1 mm
Metal thickness: 500 nm
Cold resistance R0: 10 ohm
Resistance coefficient alpha: 0.003 1/K
Current amplitude I0: 100 mA
Drive frequency: 2000 Hz
SiC conductivity (rough): 350 W/(m K)
SiC heat capacity (rough): 2.2 MJ/(m3 K)
Wafer thickness: 350 um
Contact resistance-area (rough): 1e-08 m2 K/W
Implied metal resistivity: 5 uohm cm
Peak current density: 2 MA/cm2
Mean power P = 2w power amplitude: 50 mW
Thermal length 1/|q| at 2w: 79.56 um
Steady impedance Z(0): 5.817 K/W
Impedance |Z(2w)|: 4.413 K/W
Contact part of Z: 1 K/W
Phase of Theta2: -9.286 degree
Mean temperature rise Theta0: 0.2912 K
Oscillation amplitude |Theta2|: 0.22097 K
4w temperature amplitude |Theta4|: 68.05 uK
Fundamental |V1|, peak: 1.0012 V
Third harmonic |V3|, peak: 331.55 uV
Third harmonic |V3|, rms: 234.44 uV
Ratio |V3|/|V1|: 331.2 ppm
Amplitude recovered from voltages: 0.22077 K
Recovery error in amplitude: -0.0896 %
First-order predicted error, real part: -0.0898 %
Time-domain test error, alpha*P/G = 0.01: -1.07 %
Time-domain test error, alpha*P/G = 0.005: -0.535 %
Assumed in-plane/normal conductivity ratio: 1.25 (no unit)
Anisotropy changes |Theta2| by: -6.16 %
End loss changes |Theta2| by: -1.26 %
Metal heat capacity (rough): 2.5 MJ/(m3 K)
Power stored in metal / 2w power: 0.139 %
Assumed source resistance: 1000 ohm
Source resistance changes |V3| by: -0.99 %
Assumed source third-harmonic distortion: 10 ppm
Distortion voltage / |V3|: 3.02 %
Temperature for noise estimate: 300 K
Johnson noise, rms in 1 Hz: 0.407 nV
verified
```
